\section*{Electron–positron pair creation from the vacuum by a prescribed electric field}

\section*{Problem}

An electric field $E$ acts on the electron vacuum. SI units are used; $m$ is the electron mass, $-e$ its charge, and $\lambda_C=\hbar/mc$ the reduced Compton length. The field is classical and prescribed, and the created particles neither radiate nor act back on it.

(a) Find the field $E_c$ whose work on a charge $e$ over $\lambda_C$ equals $mc^2$, and say how far this argument fixes it.

(b) From the Dirac equation, find the mean number $\Gamma$ of pairs created per volume and time by a uniform constant field.

(c) Two opposed beams of wavelength $\lambda=1\,\mu$m form a focus with peak field $E_0=\varepsilon_0E_c$. Estimate the number of pairs in the four-volume $\lambda^3\cdot\lambda/c$ for $\varepsilon_0=0.01$ and $0.1$, first with the field held at $E_0$ throughout, then for a standing wave with envelope $e^{-r^2/w^2}$ and $w=\lambda$.

\section*{Solution}

\subsection*{(a) The critical field}

The work over $\lambda_C$ is $eE\lambda_C$. Setting it equal to $mc^2$ gives
\begin{equation}
E_c=\frac{mc^2}{e\lambda_C}=\frac{m^2c^3}{e\hbar}
=\frac{510.999\times10^{3}\ \mathrm{V}}{3.86159\times10^{-13}\ \mathrm{m}}
=1.323\times10^{18}\ \mathrm{V/m},
\end{equation}
or $1.323\times10^{16}$ V/cm. The atomic unit of field is $e/4\pi\epsilon_{\rm vac}a_0^2$; with $a_0=\lambda_C/\alpha$ and $e^2/4\pi\epsilon_{\rm vac}=\alpha\hbar c$ it equals $\alpha^3\hbar c/e\lambda_C^2=\alpha^3E_c$, which is $5.142\times10^{11}$ V/m.

The argument fixes a scale only. Asking for the energy $2mc^2$ of a pair gives $2E_c=2.65\times10^{18}$ V/m, and using $h/mc$ as the length gives $E_c/2\pi=2.11\times10^{17}$ V/m. The pure numbers come from part (b). Below, $\varepsilon=E/E_c$.

\subsection*{(b) The rate}

\paragraph{Tilted gap.} Let the field point along $+z$, so that $\phi=-Ez$ and the electron's potential energy is $+eEz$. The transverse momentum $\mathbf p_\perp$ is conserved. Define
\begin{equation}
M=c\,\boldsymbol\alpha_\perp\!\cdot\mathbf p_\perp+\beta mc^2 .
\end{equation}
The four Dirac matrices square to one and anticommute, so $M^2=\Delta^2$ with $\Delta^2=m^2c^4+p_\perp^2c^2$, and $\alpha_zM+M\alpha_z=0$. For a local wave $e^{ikz}$ of energy $W$, the equation $(\hbar ck\,\alpha_z+M)\psi=(W-eEz)\psi$ is applied twice; the cross terms cancel and $(\hbar ck)^2=(W-eEz)^2-\Delta^2$. With the origin placed so that $W=0$, $k=i\kappa$ is imaginary for $|z|<\Delta/eE$. For $z>\Delta/eE$ the state belongs to the negative continuum, which is filled in the vacuum; for $z<-\Delta/eE$ it belongs to the empty positive continuum. An electron that tunnels across leaves a hole, and the two are the pair. The semiclassical probability is $e^{-S}$, and the substitution $eEz=\Delta s$ with $\int_{-1}^{1}\sqrt{1-s^2}\,ds=\pi/2$ gives
\begin{equation}
S=2\int\kappa\,dz=\frac{2\Delta^2}{\hbar c\,eE}\int_{-1}^{1}\sqrt{1-s^2}\,ds=\frac{\pi\Delta^2}{\hbar c\,eE}.
\label{S}
\end{equation}
At $p_\perp=0$ the width is $2\lambda_C/\varepsilon$ and $S=\pi/\varepsilon$. So $E_c$ is not a threshold: it is the field at which the barrier shrinks to about a Compton length.

\paragraph{Exact probability per mode.} In the gauge $A_z=-Et$, $\phi=0$, the canonical momentum $\mathbf p$ is conserved and $H=c\alpha_z(p_z-eEt)+M$. The traceless matrix $\alpha_z$ has two orthonormal spinors $u_{1,2}$ with eigenvalue $+1$. Set $w_j=Mu_j/\Delta$. Then $\alpha_zw_j=-w_j$ by anticommutation and $Mw_j=\Delta u_j$ because $M^2=\Delta^2$. Write $\psi=au_j+bw_j$, count time from the moment $p_z=eEt$, and put $F=ceE$:
\begin{equation}
i\hbar\dot a=-Ft\,a+\Delta b,\qquad i\hbar\dot b=\Delta a+Ft\,b .
\label{LZ}
\end{equation}
This Landau--Zener problem occurs twice, once for each spin label $j$. The component $b$ has energy $Ft$, negative in the far past and positive in the far future. Starting from $|b|=1$, $a=0$, the pair probability is $n=|b(+\infty)|^2$.

At large $|t|$ there is a solution dominated by $b$. In it $a$ follows the phase of $b$, so $i\hbar\dot a\approx Ft\,a$ and $a\approx\Delta b/2Ft$. The second equation becomes $i\hbar\dot b=(Ft+\Delta^2/2Ft)\,b$ up to terms of order $t^{-3}$ in the bracket, and
\begin{equation}
b\propto\exp\Big[-\frac{i}{\hbar}\Big(\frac{Ft^2}{2}+\frac{\Delta^2}{2F}\ln t\Big)\Big].
\label{asym}
\end{equation}
The other solution, dominated by $a$, carries $e^{+iFt^2/2\hbar}$. The coefficients in (\ref{LZ}) are polynomials in $t$, so the solution is entire and may be followed along $t=Re^{i\varphi}$ with large $R$. There
\begin{equation}
|b|\propto\exp\Big[\frac{FR^2\sin2\varphi}{2\hbar}+\frac{\Delta^2\varphi}{2\hbar F}\Big].
\end{equation}
Take $\varphi$ from $\pi$ to $0$. For $\pi>\varphi>\pi/2$ the form (\ref{asym}) is exponentially small and the other is large; the initial condition contains none of the other, so (\ref{asym}) holds alone. For $\pi/2>\varphi>0$ it is exponentially large. An admixture of the other solution can hide beneath it, and appears on the real axis as the amplitude $a$, but it cannot change the coefficient of (\ref{asym}). The neglected terms contribute order $R^{-2}$ along the arc. Since $\sin2\varphi=0$ at both ends,
\begin{equation}
n=\frac{|b(\varphi=0)|^2}{|b(\varphi=\pi)|^2}=e^{-\pi\Delta^2/\hbar F}
=e^{-\pi/\varepsilon}\,e^{-\pi cp_\perp^2/\hbar eE}.
\end{equation}
The exponent (\ref{S}) is exact for a constant field, with prefactor one. Integrating the $4\times4$ equation numerically over a finite sweep gives $n=0.04323$ at $\varepsilon=1$, $p_\perp=0$, against $0.04321$ from the formula.

\paragraph{Counting modes.} A volume $V$ holds $2V\,d^3p/(2\pi\hbar)^3$ filled negative-energy modes. A mode makes its transition near $t=p_z/eE$, so in a time $dt$ the slice $dp_z=eE\,dt$ passes through. With $d^2p_\perp=\pi\,d(p_\perp^2)$, the transverse integral is $\pi\cdot\hbar eE/\pi c=\hbar eE/c$, and
\begin{equation}
\Gamma=\frac{2\,eE}{(2\pi\hbar)^3}\,\frac{\hbar eE}{c}\,e^{-\pi/\varepsilon}
=\frac{(eE)^2}{4\pi^3\hbar^2c}\,e^{-\pi/\varepsilon}
=\frac{c}{\lambda_C^4}\,\frac{\varepsilon^2}{4\pi^3}\,e^{-\pi/\varepsilon},
\label{rate}
\end{equation}
where $eE=\varepsilon\hbar c/\lambda_C^2$ was used last. The constant is $c/4\pi^3\lambda_C^4=1.087\times10^{56}\ \mathrm{m^{-3}s^{-1}}$. The rate vanishes faster than any power as $E\to0$, so no finite order of perturbation theory in a constant $E$ yields it, and it tends to $E^2$ growth for $\varepsilon\gg1$. As a test of the counting, modes evolved numerically through the pulse $E_c/\cosh^2(t/\tau)$ were summed and divided by $\int\Gamma\,dt$. The ratio is $1.1045$ at $\tau=5\hbar/mc^2$ and $1.0256$ at $\tau=10\hbar/mc^2$; removing an excess proportional to $1/\tau^2$ leaves $(4\times1.0256-1.1045)/3=0.9993$.

The probability that no pair appears is $\prod(1-n)$. Expanding $-\ln(1-n)=\sum_jn^j/j$, each transverse integral brings a further $1/j$, so the vacuum decay rate has $\sum_je^{-j\pi/\varepsilon}/j^2$ in place of $e^{-\pi/\varepsilon}$. Its leading excess relative to $\Gamma$ is $e^{-\pi/\varepsilon}/4$, which is $6\times10^{-15}$ at $\varepsilon=0.1$.

\subsection*{(c) Pairs in a focus}

\paragraph{Which field counts.} For crossed fields $E_x=E$, $B_y=B$, a boost along $z$ with speed $v$ gives $E'=(E-vB)/\sqrt{1-v^2/c^2}$ and $B'=(B-vE/c^2)/\sqrt{1-v^2/c^2}$. If $E>c|B|$, the choice $v=c^2B/E$ makes $B'=0$ and
\begin{equation}
E'=\frac{E-c^2B^2/E}{\sqrt{1-c^2B^2/E^2}}=\sqrt{E^2-c^2B^2}.
\end{equation}
Pair number and $d^3x\,dt$ are invariant, so (\ref{rate}) holds in any frame with $E'$ for $E$. If $c|B|>E$, a boost removes $E$ instead, and a constant magnetic field does no work and creates nothing. A single plane wave has $E=cB$ and $E'=0$, which is why the problem uses two beams. Opposed waves of amplitude $E_0/2$, with $a=kz$, $b=\omega t$ from here on, give
\begin{align}
E&=\tfrac12E_0[\cos(a-b)+\cos(a+b)]=E_0\cos a\cos b,\\
cB&=\tfrac12E_0[\cos(a-b)-\cos(a+b)]=E_0\sin a\sin b,
\end{align}
the sign in $B$ reversing with the direction of travel. The difference of squares is $E^2-c^2B^2=E_0^2\cos u\cos v$ with $u=a+b$, $v=a-b$. Each beam has intensity $\epsilon_{\rm vac}cE_0^2/8$.

\paragraph{Slowness.} A local constant-field rate needs a field that changes little during tunnelling. At $t=i\theta$ and $p_\perp=0$ the mode energy in a constant field is $\sqrt{m^2c^4-F^2\theta^2}$, and $(4/\hbar)$ times its integral from $\theta=0$ to its zero reproduces $\pi/\varepsilon$ by the substitution used in (\ref{S}). The imaginary-time method, semiclassical and for the exponent only, keeps this rule for a varying field. For $E_0\cos\omega t$ the kinetic momentum has size $(eE_0/\omega)\sin\omega t\to i(eE_0/\omega)\sinh\omega\theta$, and the energy is $mc^2\sqrt{1-s^2}$ with $s=\sinh(\omega\theta)/\gamma$ and the Keldysh parameter $\gamma=mc\omega/eE_0$. Then $d\theta=\gamma\,ds/(\omega\sqrt{1+\gamma^2s^2})$ and $mc^2\gamma/\hbar\omega=1/\varepsilon_0$, so
\begin{equation}
S=\frac{4}{\varepsilon_0}\int_0^1\sqrt{\frac{1-s^2}{1+\gamma^2s^2}}\,ds
\approx\frac{4}{\varepsilon_0}\Big(\frac{\pi}{4}-\frac{\gamma^2}{2}\frac{\pi}{16}\Big)
=\frac{\pi}{\varepsilon_0}\Big(1-\frac{\gamma^2}{8}\Big),
\end{equation}
using $\int_0^1s^2\sqrt{1-s^2}\,ds=\pi/16$. The rule was tested on a $1/\cosh^2$ pulse with $\varepsilon=0.5$, $\gamma=mc/eE\tau=0.3$, where it and the Dirac evolution both give $2.138\times10^{-3}$, against $1.867\times10^{-3}$ for a constant field. For this pulse shape the prefactor comes out as one to four figures. For a Gaussian or a $1/\cosh$ pulse with $\varepsilon=0.5$ it differs from one by less than $0.1$ percent at $\gamma=0.3$ and by one to three percent at $\gamma=1$, depending on the shape and on how the width $\tau$ is defined; the $\cos\omega t$ field was not evolved with the Dirac equation. For $\varepsilon_0\ll1$, where the change of the exponent outweighs that of the prefactor, the condition is $\pi\gamma^2/8\varepsilon_0\ll1$. Spatial variation is measured by the same parameter, since $k\lambda_C/\varepsilon_0=\gamma$. With $\hbar\omega=1.24$ eV the shift is $2\times10^{-6}$ at $\varepsilon_0=0.01$ and $2\times10^{-9}$ at $0.1$. Since $\gamma=\hbar\omega/\varepsilon_0mc^2$, the condition fails, and (\ref{rate}) with it, once $\gamma^2$ approaches $8\varepsilon_0/\pi$, that is for photon energies near $\sqrt{8/\pi}\,\varepsilon_0^{3/2}mc^2$; for weak fields this happens while $\gamma$ is still below one.

\paragraph{Box estimate.} Holding $E=E_0$ over $\lambda^4/c=3.336\times10^{-33}\ \mathrm{m^3s}$,
\begin{equation}
N_{\rm box}=\frac{(\lambda/\lambda_C)^4}{4\pi^3}\,\varepsilon_0^2e^{-\pi/\varepsilon_0},\qquad
\frac{4.4971\times10^{25}}{124.025}=3.626\times10^{23}.
\end{equation}
The two cases are
\begin{align}
\varepsilon_0=0.01:&\quad3.626\times10^{23}\times10^{-4}\times3.651\times10^{-137}=1.3\times10^{-117},\\
\varepsilon_0=0.1:&\quad3.626\times10^{23}\times10^{-2}\times2.271\times10^{-14}=8.2\times10^{7}.
\end{align}
The focus contains $4.5\times10^{25}$ Compton four-cells $\lambda_C^4/c$, and this number outweighs the tunnelling factor at ten percent of $E_c$ but not at one percent.

\paragraph{Only the peaks contribute.} Multiply both fields by $e^{-\rho}$, $\rho=r^2/w^2$, and drop longitudinal components; this is a paraxial model. Then $\varepsilon=\varepsilon_0\,s\,e^{-\rho}$ with $s=\sqrt{\cos u\cos v}$. One wavelength holds two antinodes and one period two maxima of $|E|$, so there are four equal peaks. With $d^2r=\pi w^2d\rho$ and $dz\,dt=da\,db/k\omega$, and $k\omega=4\pi^2c/\lambda^2$, the ratio $f=N/N_{\rm box}$ at $w=\lambda$ is
\begin{equation}
f=\frac{4\pi w^2}{k\omega\,\lambda^4/c}\,I=\frac{I}{\pi},\qquad
I=\int_{\rm peak}da\,db\,d\rho\;\frac{\varepsilon^2}{\varepsilon_0^2}\,e^{-\pi/\varepsilon+\pi/\varepsilon_0}.
\end{equation}
For the $\rho$ integral put $x=\varepsilon_0s$ and $\eta=1/\varepsilon=e^{\rho}/x$, so $d\rho=d\eta/\eta$, and integrate by parts twice:
\begin{equation}
\int_{1/x}^\infty\eta^{-3}e^{-\pi\eta}d\eta=\frac{x^3}{\pi}e^{-\pi/x}\Big(1-\frac{3x}{\pi}+\dots\Big).
\end{equation}
From $\ln\cos u=-u^2/2-u^4/12$, one has $(\cos u)^{-1/2}=1+u^2/4+(1/24+1/32)u^4$, where $1/24+1/32=7/96$, and therefore
\begin{equation}
\frac1s=1+\frac{u^2+v^2}{4}+\frac{7(u^4+v^4)}{96}+\frac{u^2v^2}{16}+\dots,\qquad
s^3=1-\frac{3(u^2+v^2)}{4}+\dots
\end{equation}
The quadratic term gives the weight $e^{-\pi(u^2+v^2)/4\varepsilon_0}$, of variance $\sigma^2=2\varepsilon_0/\pi$ in each variable. With $da\,db=\tfrac12du\,dv$ its integral is $\tfrac12\cdot4\varepsilon_0$. At leading order $I=(\varepsilon_0/\pi)\,2\varepsilon_0$. Three relative corrections are of first order: $-3\varepsilon_0/\pi$ from the bracket; $-\tfrac34\cdot2\sigma^2=-3\varepsilon_0/\pi$ from $s^3$; and, with $\langle u^4\rangle=3\sigma^4$, $-(\pi/\varepsilon_0)(\tfrac{42}{96}+\tfrac1{16})\sigma^4=-(\pi/\varepsilon_0)\sigma^4/2=-2\varepsilon_0/\pi$ from the quartic terms. Hence
\begin{equation}
f=\frac{2\varepsilon_0^2}{\pi^2}\Big(1-\frac{8\varepsilon_0}{\pi}+\dots\Big).
\end{equation}
Quadrature of the full invariant over a wavelength and a period gives $0.9751$ times the leading term at $\varepsilon_0=0.01$, where the bracket is $0.9745$. At $\varepsilon_0=0.1$ it gives $0.794$ where the bracket is $0.745$; the gap is presumably the terms of order $\varepsilon_0^2$, which were not derived. With the quadrature values, $N=8.235\times10^7\times1.608\times10^{-3}=1.3\times10^5$ and $N=1.324\times10^{-117}\times1.976\times10^{-5}=2.6\times10^{-122}$.

\begin{center}
\begin{tabular}{lcc}
$\varepsilon_0$ & $0.01$ & $0.1$\\
\hline
$E_0$ (V/m) & $1.32\times10^{16}$ & $1.32\times10^{17}$\\
intensity per beam (W/cm$^2$) & $5.8\times10^{24}$ & $5.8\times10^{26}$\\
gap width (m) & $7.7\times10^{-11}$ & $7.7\times10^{-12}$\\
$\pi/\varepsilon_0$ & $314.2$ & $31.4$\\
$\Gamma$ (m$^{-3}$s$^{-1}$) & $4.0\times10^{-85}$ & $2.5\times10^{40}$\\
$\gamma$ & $2.4\times10^{-4}$ & $2.4\times10^{-5}$\\
$N_{\rm box}$ & $1.3\times10^{-117}$ & $8.2\times10^{7}$\\
$f$ (quadrature) & $2.0\times10^{-5}$ & $1.6\times10^{-3}$\\
$N$, standing wave & $2.6\times10^{-122}$ & $1.3\times10^{5}$\\
\end{tabular}
\end{center}

\paragraph{Sensitivity.} Raising $\varepsilon_0$ from $0.01$ to $0.1$ raises $N_{\rm box}$ by $124.8$ orders of magnitude. The local slope is $d\ln N_{\rm box}/d\ln\varepsilon_0=2+\pi/\varepsilon_0$, which is $316$ and $33.4$ in the two cases, so the field must be known to about three percent at $\varepsilon_0=0.1$ for $N_{\rm box}$ to be known within a factor $e$. Conversely, the field for one pair solves $\pi/\varepsilon_0-2\ln\varepsilon_0=\ln(3.626\times10^{23})$ in the box model and depends on the four-volume only through the logarithm:

\begin{center}
\begin{tabular}{lc}
four-volume & $\varepsilon_0$ for one pair\\
\hline
$10^3\lambda^4/c$ & $0.057$\\
$\lambda^4/c$ & $0.064$\\
$f\lambda^4/c$ & $0.075$\\
\end{tabular}
\end{center}

The last two entries are $8.5\times10^{16}$ and $9.9\times10^{16}$ V/m.

\paragraph{Limits of the model.} The numbers are per wavelength and per period; since $N$ contains four peaks, a longer focus or pulse yields $N/4$ for each peak that reaches $E_0$. The envelope is not an exact Maxwell solution. The wave equation $\nabla^2E=-k^2E$, with transverse curvature $-4/w^2$ on the axis, lowers the squared longitudinal wavenumber to $k^2-4/w^2$; the length of each peak along $z$ is inversely proportional to that wavenumber, so this alone raises the yield per peak by about $2/(kw)^2=1/2\pi^2$ of its value; the antinodes move apart in the same proportion, so the yield per unit length is unchanged at this order. Diffraction, also omitted, lowers the field at antinodes away from the focal plane, and the steep slope above magnifies any such drop. The choice of $w$ enters as $w^2$. The yield at ten percent is therefore an order of magnitude, $10^5$.

A particle born at rest at a peak gains momentum of order $eE_0/\omega$ in a quarter period, so a pair carries about $2ceE_0/\omega=42$ GeV at $\varepsilon_0=0.1$. Even $N_{\rm box}$ such pairs hold $0.56$ J, a share $7\times10^{-6}$ of the box field energy $\epsilon_{\rm vac}E_0^2\lambda^3/2=7.8\times10^4$ J, so the primary pairs do not drain the field. Particles this energetic can radiate hard photons that convert to further pairs in the field. Such cascades lie outside the model: $N$ counts only pairs drawn directly from the vacuum, and the energy comparison says nothing about secondaries. The numerical check follows.

\section*{Numbers as computed}
\begin{verbatim}
m c^2 = 510.999 keV; reduced Compton length = 3.86159e-13 m
E_c = 1.32329e+18 V/m = 1.32329e+16 V/cm
variants: 2E_c = 2.647e+18 V/m; E_c/2pi = 2.106e+17 V/m
atomic field unit = 5.14221e+11 V/m; alpha = 7.2973526e-03
travelling-wave intensity at E_c = 2.324e+29 W/cm^2
eps=1.0 p_perp=0.0 mc: n Dirac = 4.32263e-02, formula = 4.32139e-02
eps=1.0 p_perp=0.8 mc: n Dirac = 5.78375e-03, formula = 5.78659e-03
eps=0.5 p_perp=0.0 mc: n Dirac = 1.86849e-03, formula = 1.86744e-03
eps=0.5 p_perp=0.5 mc: n Dirac = 3.87597e-04, formula = 3.88203e-04
mode sum / int Gamma dt, eps=1: tau=5 hbar/mc^2 1.1045, tau=10 1.0256, slow limit 0.9993
sech^2 pulse eps=0.5 gamma=0.3: n = 2.1381e-03, exp(-S) = 2.1381e-03
lam = w = 1.0e-06 m; period = 3.3356e-15 s; photon = 1.2398 eV
four-volume = 3.3356e-33 m^3 s; lam/lc = 2.5896e+06; (lam/lc)^4 = 4.4971e+25
4 pi^3 = 124.025; c/(4 pi^3 lc^4) = 1.0870e+56 m^-3 s^-1
(lam/lc)^4/(4 pi^3) = 3.6260e+23
--- eps = 0.01: E = 1.3233e+16 V/m
intensity per beam (amplitude E/2) = 5.810e+24 W/cm^2
gap width = 7.7232e-11 m; exponent pi/eps = 314.159
exp(-pi/eps) = 3.6506e-137; Gamma = 3.9683e-85 m^-3 s^-1
N_box = 1.324e-117 pairs; slope dlnN/dln eps = 316.16
f Gaussian = 2.0264e-05; f quadrature = 1.9760e-05; ratio = 0.9751
1 - 8 eps/pi = 0.9745
N Gaussian = 2.682e-122 pairs; N quadrature = 2.616e-122 pairs
gamma = 2.426e-04; exponent shift pi gamma^2/(8 eps) = 2.31e-06
decay rate excess over Gamma, relative = 9.13e-138
--- eps = 0.1: E = 1.3233e+17 V/m
intensity per beam (amplitude E/2) = 5.810e+26 W/cm^2
gap width = 7.7232e-12 m; exponent pi/eps = 31.416
exp(-pi/eps) = 2.2711e-14; Gamma = 2.4688e+40 m^-3 s^-1
N_box = 8.235e+07 pairs; slope dlnN/dln eps = 33.42
f Gaussian = 2.0264e-03; f quadrature = 1.6084e-03; ratio = 0.7937
1 - 8 eps/pi = 0.7454
N Gaussian = 1.669e+05 pairs; N quadrature = 1.324e+05 pairs
gamma = 2.426e-05; exponent shift pi gamma^2/(8 eps) = 2.31e-09
decay rate excess over Gamma, relative = 5.68e-15
log10 N_box(0.1)/N_box(0.01) = 124.8
one pair, box: eps = 0.0644, E = 8.525e+16 V/m
one pair, box x 1000: eps = 0.0567
one pair, peak-corrected: eps = 0.0746, E = 9.876e+16 V/m
eps=0.1: box field energy = 7.752e+04 J; energy per pair ~ 42.1 GeV
eps=0.1: N_box x energy per pair = 5.557e-01 J, share of field = 7.17e-06
\end{verbatim}
